# High-temperature partition sum of subbands in a triangular well: a program that tests the result

```python
"""
Result under test: for an electron in V = F x (x > 0) with a hard wall at x = 0,
    Z(t) = sum_n exp(-a_n t)
         = t^(-3/2)/(2 sqrt(pi)) - 1/4 + 5 t^(3/2)/(24 sqrt(pi)) - 5 t^3/128 + ...
as t -> 0+.  Here Ai(-a_n) = 0, level energies are a_n * eps,
eps = (hbar^2 F^2 / 2m)^(1/3), t = eps/kT, and the length scale is ell = eps/F.
The first term is the classical phase-space integral.
Example: a dilute inversion layer in lightly doped p-type CdTe with rough typical parameters.
Example energies are in eV and lengths in nm.
"""
from fractions import Fraction
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, airye, gamma

pi = np.pi


def wall_zeros(count):
    """Positive a with Ai(-a) = 0: asymptotic start, then Newton steps."""
    x = 3 * pi * (4 * np.arange(1, count + 1) - 1) / 8
    a = x ** (2 / 3) * (1 + 5 / (48 * x ** 2))
    for _ in range(5):
        ai, aip, _, _ = airy(-a)
        a = a + ai / aip
    return a


def slope_zeros(count):
    """Positive a with Ai'(-a) = 0."""
    x = 3 * pi * (4 * np.arange(1, count + 1) - 3) / 8
    a = x ** (2 / 3) * (1 - 7 / (48 * x ** 2))
    for _ in range(5):
        ai, aip, _, _ = airy(-a)
        a = a - aip / (a * ai)
    return a


A_WALL = wall_zeros(20000)
A_SLOPE = slope_zeros(20000)


def z_sum(t):
    return float(np.sum(np.exp(-A_WALL * t)))


def z_classical(t):
    return t ** -1.5 / (2 * np.sqrt(pi))


def log_derivative(s):
    """Ai'(s)/Ai(s); the common scale factor of airye cancels."""
    ai, aip, _, _ = airye(complex(s))
    return aip / ai


# ---- classical phase-space integral from its definition
t0 = 0.3
phase = dblquad(lambda p, x: np.exp(-t0 * (p * p + x)) / (2 * pi),
                0, 40 / t0, -12 / np.sqrt(t0), 12 / np.sqrt(t0))[0]
assert abs(phase / z_classical(t0) - 1) < 1e-6

# ---- coefficients of Ai'/Ai from the Riccati equation w' + w^2 = s
c = [Fraction(-1)]
for k in range(1, 6):
    cross = sum((c[j] * c[k - j] for j in range(1, k)), Fraction(0))
    c.append((cross + Fraction(4 - 3 * k, 2) * c[k - 1]) / 2)
assert c[1:4] == [Fraction(-1, 4), Fraction(5, 32), Fraction(-15, 64)]
for angle in (0, pi / 2, 3 * pi / 4):
    s = 20 * np.exp(1j * angle)
    series = sum(float(c[k]) * s ** ((1 - 3 * k) / 2) for k in range(4))
    assert abs(log_derivative(s) - series) < 2 * abs(float(c[4])) * 20 ** -5.5


def expansion(t, last):
    return sum(float(c[k]) * t ** (1.5 * (k - 1)) / gamma((3 * k - 1) / 2)
               for k in range(last + 1))


# ---- shifted Airy integral, valid off the negative axis
s = 2 * np.exp(0.75j * pi)
root = np.sqrt(s)


def shifted(v):
    return np.exp(-root * v * v) * np.cos(v ** 3 / 3)


integral = (quad(lambda v: shifted(v).real, 0, 9, limit=500)[0]
            + 1j * quad(lambda v: shifted(v).imag, 0, 9, limit=500)[0])
assert abs(np.exp(-2 * root ** 3 / 3) * integral / pi - airy(s)[0]) < 1e-7

# ---- connection formula and bound on the closing cuts
z = 3 * np.exp(0.4j)
turn = np.exp(1j * pi / 3)
joined = turn * airy(z * turn)[0] + airy(z / turn)[0] / turn
assert abs(joined - airy(-z)[0]) < 1e-10 * max(1, abs(joined))
for n in (5, 20):
    real_part = (n + 0.25) * pi
    for y in np.linspace(-2.4 * real_part, 2.4 * real_part, 201):
        z = (1.5 * (real_part + 1j * y)) ** (2 / 3)
        assert abs(log_derivative(-z)) < 1.05 * np.sqrt(abs(z))

# ---- contour representation of the level sum
ray = np.exp(0.75j * pi)
contour = quad(lambda r: (np.exp(r * t0 * ray) * log_derivative(r * ray)
                          * ray).imag / pi, 0, 190, limit=500)[0]
assert abs(contour - z_sum(t0)) < 1e-7

# ---- Hankel integral on two rays joined by an arc of unit radius
for q in (-0.5, 1.0, 2.5, 4.0):
    rays = quad(lambda r: (np.exp(r * ray) * (r * ray) ** (-q)
                           * ray).imag / pi, 1, 70, limit=300)[0]
    arc = quad(lambda f: (np.exp(np.exp(1j * f))
                          * np.exp(1j * f * (1 - q))).real / (2 * pi),
               -0.75 * pi, 0.75 * pi)[0]
    assert abs(rays + arc - 1 / gamma(q)) < 1e-8

# ---- final expansion against explicit level sums
for t in (0.02, 0.05, 0.1):
    deficit = z_sum(t) - z_classical(t)
    assert abs(deficit + 0.25) < 0.12 * t ** 1.5
    third = (deficit + 0.25) / t ** 1.5
    assert abs(third - 5 / (24 * np.sqrt(pi))) < 0.05 * t ** 1.5
    fourth = (third - 5 / (24 * np.sqrt(pi))) / t ** 1.5
    assert abs(fourth + 5 / 128) < 0.02 * t ** 1.5
    # a zero-slope wall must add the quarter instead
    slope_sum = np.sum(np.exp(-A_SLOPE * t))
    assert abs(slope_sum - z_classical(t) - 0.25) < 0.2 * t ** 1.5

# ---- the deficit sits at the wall: thermal density from the eigenstates
t = 0.05
norm = airy(-A_WALL)[1] ** 2
for xi in (0.05, 0.1, 0.2, 0.4, 1.0):
    density = np.sum(np.exp(-A_WALL * t) * airy(xi - A_WALL)[0] ** 2 / norm)
    image_form = (np.exp(-t * xi) * (1 - np.exp(-xi ** 2 / t))
                  / (2 * np.sqrt(pi * t)))
    assert abs(density / image_form - 1) < t ** 1.5

# ================= worked example: rough values for CdTe =================
mass, hole_mass, gap, eps_s = 0.1, 0.6, 1.5, 10.0
field_mv, temp, acceptors = 0.01, 300.0, 2.7e14        # MV/cm, K, cm^-3
barrier, mass_ins, eps_ins, thick = 2.0, 0.3, 4.0, 10.0  # generic insulator
mobility = 1000.0                                        # cm^2/Vs

free_h = sc.hbar ** 2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm^2
h2m = free_h / mass
force = field_mv * 0.1                                   # eV/nm
k_ev = sc.k / sc.e
kT = k_ev * temp
eps = (h2m * force ** 2) ** (1 / 3)
ell = eps / force
t = eps / kT
lam = np.sqrt(4 * pi * h2m / kT)
Z, Zc = z_sum(t), z_classical(t)
assert abs(Zc - kT / (force * lam)) < 1e-10
assert abs(expansion(t, 3) - Z) < 1e-4


def grid_sum(extra, step=0.2):
    """Level sum from direct diagonalization of F x + extra(x)."""
    x = step * np.arange(1, int(25 * kT / force / step) + 1)
    diag = 2 * h2m / step ** 2 + force * x + extra(x)
    off = np.full(len(x) - 1, -h2m / step ** 2)
    levels = eigh_tridiagonal(diag, off, eigvals_only=True,
                              select='v', select_range=(-1.0, 24 * kT))
    return float(np.sum(np.exp(-levels / kT)))


Z_grid = grid_sum(lambda x: 0 * x)
assert abs(Z_grid - Z) < 1e-3          # second-order grid error

# penetration into the insulator (flat barrier), matched wave functions
kappa0 = np.sqrt(barrier * mass_ins / free_h) / mass_ins * mass_ins
reach = mass_ins / mass / kappa0


def mismatch(a):
    kappa = np.sqrt((barrier - a * eps) * mass_ins / free_h)
    ai, aip, _, _ = airy(-a)
    return ai - mass_ins / mass / (kappa * ell) * aip


soft = np.array([brentq(mismatch, A_SLOPE[i], A_WALL[i]) for i in range(150)])
dZ_pen = float(np.sum(np.exp(-soft * t) - np.exp(-A_WALL[:150] * t)))
assert abs(dZ_pen / (Z * (np.exp(force * reach / kT) - 1)) - 1) < 0.1

# image potential at the dielectric step
coulomb = sc.e / (4 * pi * sc.epsilon_0) * 1e9           # eV nm
image = coulomb * (eps_s - eps_ins) / (4 * eps_s * (eps_s + eps_ins))
dZ_img = grid_sum(lambda x: image / x) - Z_grid
coarse = (grid_sum(lambda x: image / x, 0.4)
          - grid_sum(lambda x: 0 * x, 0.4))
assert abs(dZ_img - coarse) < 3e-3

# curvature of the depletion potential
width = (eps_s * sc.epsilon_0 * field_mv * 1e8
         / (sc.e * acceptors * 1e6) * 1e9)               # nm
dZ_cur = grid_sum(lambda x: -force * x ** 2 / (2 * width)) - Z_grid
assert abs(dZ_cur / (Zc * kT / force / width) - 1) < 0.15
bending = force * width / 2
assert bending < gap

# areal density from the Fermi level fixed by the bulk doping
valence = 2 * (hole_mass * kT / (4 * pi * free_h)) ** 1.5 * 1e21   # cm^-3
fermi_above_valence = kT * np.log(valence / acceptors)
edge_above_fermi = gap - fermi_above_valence - bending
states = kT / (2 * pi * h2m) * 1e14                       # cm^-2, both spins
fugacity = np.exp(-edge_above_fermi / kT)
areal = states * fugacity * Z
own = areal * 1e4 * sc.e / (eps_s * sc.epsilon_0 * field_mv * 1e8)
assert own < 0.1
dZ_own = z_sum(t * (1 - own) ** (2 / 3)) - Z
fermi_ratio = np.sum(np.log1p(fugacity * np.exp(-A_WALL * t))) / (fugacity * Z)

# two-band nonparabolicity as a factor on the classical density
alpha = (1 - mass) ** 2 / gap


def band_energy(kin):
    return (np.sqrt(1 + 4 * alpha * kin) - 1) / (2 * alpha)


bent = quad(lambda u: 2 * u * u * np.exp(-band_energy(kT * u * u) / kT), 0, 9)[0]
flat = quad(lambda u: 2 * u * u * np.exp(-u * u), 0, 9)[0]
nonpar = bent / flat - 1
assert abs(nonpar / (15 / 4 * alpha * kT) - 1) < 0.1

tau = mass * sc.m_e * mobility * 1e-4 / sc.e
broad = sc.hbar / tau / sc.e
spacing = (A_WALL[1] - A_WALL[0]) * eps
zener = 4 / 3 * np.sqrt(mass / 2 / free_h) * gap ** 1.5 / force
leak = 2 * kappa0 * thick

print("Universal checks (dimensionless)")
for tt in (0.02, 0.05, 0.1):
    print(f"t={tt}: Z={z_sum(tt):.5f}, Z-Z_cl={z_sum(tt)-z_classical(tt):.6f}")
print(f"zero-slope wall, t=0.02: Z-Z_cl = "
      f"{np.sum(np.exp(-A_SLOPE*0.02))-z_classical(0.02):.6f}")
print("c_0..c_3 =", ", ".join(str(v) for v in c[:4]))
print("first three a_n =", np.round(A_WALL[:3], 4))
print("Example inputs (rough, CdTe)")
print(f"electron mass {mass} m_e, hole mass {hole_mass} m_e, gap {gap} eV")
print(f"permittivity {eps_s}, acceptors {acceptors:.1e} cm^-3")
print(f"surface field {field_mv} MV/cm, temperature {temp:.0f} K")
print(f"insulator: barrier {barrier} eV, mass {mass_ins} m_e, "
      f"permittivity {eps_ins}, {thick} nm")
print(f"mobility {mobility:.0f} cm^2/Vs")
print("Example results")
print(f"kT = {kT:.5f} eV, eps = {eps:.5f} eV, t = {t:.4f}")
print("lowest three levels =", np.round(A_WALL[:3] * eps, 5), "eV")
print(f"ell = {ell:.3f} nm, classical thickness kT/F = {kT/force:.2f} nm")
print(f"thermal wavelength = {lam:.3f} nm")
print(f"removed layer lambda/4 = {lam/4:.3f} nm = {lam*2.5:.2f} angstrom")
print(f"Z_cl = {Zc:.5f}, Z exact = {Z:.5f}, Z by grid = {Z_grid:.5f}")
print(f"Z with 2, 3, 4 terms = {expansion(t,1):.5f}, "
      f"{expansion(t,2):.5f}, {expansion(t,3):.5f}")
print(f"density ratio Z/Z_cl = {Z/Zc:.4f}")
print(f"equivalent energy shift kT ln(Z_cl/Z) = {kT*np.log(Zc/Z):.5f} eV")
print("Temperature table: T (K), t, Z exact, 2 terms, 3 terms, 4 terms")
for T in (77, 150, 300, 400):
    tt = eps / (k_ev * T)
    print(f"{T:4d} {tt:.4f} {z_sum(tt):.4f} {expansion(tt,1):.4f} "
          f"{expansion(tt,2):.4f} {expansion(tt,3):.4f}")
print("Neglected effects, as changes of Z (not of the deficit 0.25, since the classical term can shift too)")
print(f"penetration, length {reach:.3f} nm: {dZ_pen:+.4f}")
print(f"image potential for an infinitely thick insulator, {image:.5f} eV nm / x: {dZ_img:+.4f}")
print(f"depletion curvature, width {width:.0f} nm: {dZ_cur:+.4f}")
print(f"inversion charge field, upper bound: {dZ_own:+.4f}")
print(f"nonparabolicity (change of the classical term only), density factor {1+nonpar:.4f}: {nonpar*Zc:+.4f}")
print("Other checks of the regime")
print(f"band bending = {bending:.3f} eV, "
      f"surface band edge above Fermi level = {edge_above_fermi:.3f} eV")
print(f"areal density = {areal:.2e} cm^-2, own field share = {own:.4f}")
print(f"1 - Fermi/Boltzmann density = {1-fermi_ratio:.1e}")
print(f"collision broadening = {broad:.4f} eV, spacing = {spacing:.4f} eV")
print(f"formal interband tunnelling exponent (no final states at this bending) = {zener:.0f}")
print(f"insulator leakage exponent = {leak:.1f}")
print("all assertions hold")
```

Running it gives:

```
Universal checks (dimensionless)
t=0.02: Z=99.48590, Z-Z_cl=-0.249668
t=0.05: Z=24.98263, Z-Z_cl=-0.248691
t=0.1: Z=8.67430, Z-Z_cl=-0.246322
zero-slope wall, t=0.02: Z-Z_cl = 0.249535
c_0..c_3 = -1, -1/4, 5/32, -15/64
first three a_n = [2.3381 4.0879 5.5206]
Example inputs (rough, CdTe)
electron mass 0.1 m_e, hole mass 0.6 m_e, gap 1.5 eV
permittivity 10.0, acceptors 2.7e+14 cm^-3
surface field 0.01 MV/cm, temperature 300 K
insulator: barrier 2.0 eV, mass 0.3 m_e, permittivity 4.0, 10.0 nm
mobility 1000 cm^2/Vs
Example results
kT = 0.02585 eV, eps = 0.00725 eV, t = 0.2804
lowest three levels = [0.01695 0.02964 0.04002] eV
ell = 7.249 nm, classical thickness kT/F = 25.85 nm
thermal wavelength = 13.609 nm
removed layer lambda/4 = 3.402 nm = 34.02 angstrom
Z_cl = 1.89966, Z exact = 1.66628, Z by grid = 1.66660
Z with 2, 3, 4 terms = 1.64966, 1.66711, 1.66625
density ratio Z/Z_cl = 0.8771
equivalent energy shift kT ln(Z_cl/Z) = 0.00339 eV
Temperature table: T (K), t, Z exact, 2 terms, 3 terms, 4 terms
  77 1.0926 0.0925 -0.0030 0.1312 0.0803
 150 0.5608 0.4648 0.4216 0.4710 0.4641
 300 0.2804 1.6663 1.6497 1.6671 1.6662
 400 0.2103 2.6857 2.6747 2.6860 2.6857
Neglected effects, as changes of Z (not of the deficit 0.25, since the classical term can shift too)
penetration, length 0.756 nm: +0.0489
image potential for an infinitely thick insulator, 0.01543 eV nm / x: -0.0720
depletion curvature, width 2047 nm: +0.0250
inversion charge field, upper bound: +0.0265
nonparabolicity (change of the classical term only), density factor 1.0530: +0.1006
Other checks of the regime
band bending = 1.023 eV, surface band edge above Fermi level = 0.201 eV
areal density = 7.66e+08 cm^-2, own field share = 0.0139
1 - Fermi/Boltzmann density = 5.9e-05
collision broadening = 0.0116 eV, spacing = 0.0127 eV
formal interband tunnelling exponent (no final states at this bending) = 2806
insulator leakage exponent = 79.4
all assertions hold
```
